\section*{Exchange and the quantum capacitance of a two-dimensional electron gas, part 2}

At what density does the inverse quantum capacitance of a two-dimensional layer vanish, and how does a real device shift it? Carriers of mass $m$ move in a plane, in a parabolic band at zero temperature. The treatment is Hartree--Fock, without correlation. In the ideal model two carriers repel with energy $e^2/(4\pi\varepsilon_0\kappa r)$, where $\kappa$ is a constant permittivity. The effective units of length and energy are
\begin{equation}
a^*=\frac{4\pi\varepsilon_0\kappa\hbar^2}{me^2},\qquad
\mathrm{Ha}^*=\frac{e^2}{4\pi\varepsilon_0\kappa a^*}=\frac{\hbar^2}{m a^{*2}} .
\end{equation}
In these units $\hbar=m=1$. The density per area is $n$, and $r_s=1/(a^*\sqrt{\pi n})$. With $g=2$ equally filled species, such as two spins, the Fermi wave number is $k_F=\sqrt{2\pi n}$. The chemical potential $\mu$ is measured from the average electrostatic potential energy in the layer, and $1/C_q=(d\mu/dn)/e^2$. For the ideal unpolarised gas,
\begin{equation}
\frac1{C_q}=\frac{\pi\hbar^2}{me^2}\left(1-\frac{\sqrt2\,r_s}{\pi}\right).
\label{eq:cq}
\end{equation}
This vanishes at
\begin{equation}
r_s=\frac{\pi}{\sqrt2}\approx2.221,\qquad
k_Fa^*=\frac2\pi,\qquad n=\frac{2}{\pi^3a^{*2}} .
\label{eq:zero}
\end{equation}
For any repulsion whose Fourier transform $v(q)$ does not depend on $n$, part (g) found, in effective units,
\begin{equation}
\frac{d\mu}{dn}=\pi-\frac2\pi\int_0^{\pi/2}\sin^2t\;v(2k_F\sin t)\,dt .
\label{eq:general}
\end{equation}
If $v$ decreases with $q$, then $d\mu/dn$ rises with density and vanishes at one density at most.

Part (f) treated polarisation and correlation. Exchange acts only within each species, so the unpolarised Hartree--Fock state is unstable against a small imbalance between the species wherever $d\mu/dn<0$. The ideal energy per carrier is $k_F^2/4-4k_F/(3\pi)$, with $k_F=\sqrt{4\pi n}$ when fully polarised. The correlation functional used there is that of Attaccalite, Moroni, Gori-Giorgi and Bachelet (AMGB).

In the closing table, the exchange-hole and periodic-cell entries check the ideal exchange energy, and the edge-slope entry checks the logarithmic growth of the orbital exchange energy's slope at the Fermi edge.

\subsection*{(h) A polarisable layer between two gates}

\textit{The layer lies midway between two ideal metal gates, each at distance $d$, in an insulator with permittivities $\varepsilon_\parallel$ in the plane and $\varepsilon_\perp$ across it. The layer itself polarises in its plane. Find $v(q)$, and the capacitance of the layer to both gates together.}

\textbf{Solution.} Let the potential vary as $e^{iqx}$ along the layer. In the insulator $\varepsilon_\perp\phi''=\varepsilon_\parallel q^2\phi$, where primes are derivatives in $z$. With $\lambda=q\sqrt{\varepsilon_\parallel/\varepsilon_\perp}$ and $\phi=0$ on the gates,
\begin{equation}
\phi(z)=\phi_0\,\frac{\sinh\lambda(d-|z|)}{\sinh\lambda d}.
\end{equation}
The field leaving both faces accounts for a charge per area $2\varepsilon_0\varepsilon_\perp\lambda\phi_0\coth\lambda d$. Define
\begin{equation}
\kappa=\sqrt{\varepsilon_\parallel\varepsilon_\perp},\qquad
D=d\sqrt{\varepsilon_\parallel/\varepsilon_\perp}.
\end{equation}
Then $\varepsilon_\perp\lambda=\kappa q$ and $\lambda d=qD$, so this charge is $2\varepsilon_0\kappa q\,\phi_0\coth qD$.

Let the in-plane polarisation of the layer be $2\varepsilon_0\ell$ times the in-plane field, which defines the length $\ell$. Its bound charge is $2\varepsilon_0\ell\,\nabla^2\phi=-2\varepsilon_0\ell q^2\phi_0$. The free charge $\sigma$ is the total minus the bound charge,
\begin{equation}
\sigma=2\varepsilon_0q\,\phi_0\left(\kappa\coth qD+\ell q\right).
\end{equation}
The repulsion between two carriers is $e^2\phi_0/\sigma$. In effective units, where $e^2/(4\pi\varepsilon_0\kappa)=1$,
\begin{equation}
v(q)=\frac{2\pi}{q\left[\coth qD+(\ell/\kappa)\,q\right]} .
\label{eq:vboth}
\end{equation}
Distant gates and $\ell=0$ give back $2\pi/q$. Both changes weaken the repulsion, and Eq.~\eqref{eq:vboth} still decreases with $q$, because $q\coth qD$ and $q^2$ both increase.

As $q\to0$, $\coth qD\to1/(qD)$ and $v\to2\pi D$. In ordinary units this is
\begin{equation}
v(0)=\frac{e^2D}{2\varepsilon_0\kappa}=\frac{e^2d}{2\varepsilon_0\varepsilon_\perp}.
\end{equation}
The gates now carry the neutralising charge, so the average potential energy $n\,v(0)$ no longer cancels. With the gates at a common voltage $V$ relative to the layer, signed so that it draws carriers in, $eV=n\,v(0)+\mu(n)$ up to a constant. Since $C_{\rm total}=e\,dn/dV$,
\begin{equation}
\frac1{C_{\rm total}}=\frac1{C_{\rm geo}}+\frac1{C_q},\qquad
C_{\rm geo}=\frac{2\varepsilon_0\varepsilon_\perp}{d}.
\label{eq:total}
\end{equation}

As long as $1/C_{\rm total}$ stays positive, a negative $1/C_q$ makes the total capacitance exceed the geometric one. At fixed gate voltage the layer is stable against a uniform change of density as long as $1/C_{\rm total}>0$, so a negative quantum capacitance alone does not make the device collapse. This criterion does not cover density changes that vary along the layer. Nor does it cover an imbalance between the two species, which moves no net charge and is not opposed by $C_{\rm geo}$: by part (f), the unpolarised Hartree--Fock state is unstable against such an imbalance wherever its $1/C_q$ is negative.

\subsection*{(i) Holes in monolayer WSe$_2$: the ideal model}

\textit{Use rough values for holes in monolayer WSe$_2$ between hBN layers: mass $0.40\,m_e$, $\varepsilon_\parallel=6.9$, $\varepsilon_\perp=3.5$, $d=10$ nm. Find the density at which the ideal $1/C_q$ vanishes, and the capacitances around it.}

\textbf{Solution.} WSe$_2$ has two valleys, but spin--orbit coupling splits its valence band, and the upper branch has opposite spins in the two valleys. Time reversal gives both the same mass. The holes thus form two equally filled species with orthogonal spins, and exchange between them vanishes as it does between the two spins of a single valley. The formulas for $g=2$ apply.

The permittivity is $\kappa=\sqrt{6.9\times3.5}=4.914$. With the Bohr radius and hartree of the free electron,
\begin{align}
a^*&=\frac{0.05292\ \text{nm}\times4.914}{0.40}=0.650\ \text{nm},\\
\mathrm{Ha}^*&=\frac{27.21\ \text{eV}\times0.40}{4.914^2}=0.451\ \text{eV}.
\end{align}
The zero lies at
\begin{equation}
n=\frac{2}{\pi^3(0.650\ \text{nm})^2}=0.153\ \text{nm}^{-2}
=1.53\times10^{13}\ \text{cm}^{-2}.
\end{equation}
The Fermi energy there, kinetic part alone, is $\tfrac12(2/\pi)^2\times0.451$ eV, or 91 meV.

The kinetic part of $1/C_q$ is $\pi\hbar^2/(me^2)=0.03735$ cm$^2$/$\mu$F. At $n=5\times10^{12}$ cm$^{-2}$, $r_s=3.881$ and
\begin{equation}
\frac1{C_q}=0.03735\left(1-\frac{\sqrt2\times3.881}{\pi}\right)
=-0.0279\ \text{cm}^2/\mu\text{F}.
\end{equation}
The geometric part is $1/C_{\rm geo}=1.6134$ cm$^2$/$\mu$F. In the same unit, the ideal model gives:
\begin{center}
\begin{tabular}{cccc}
$n$ (cm$^{-2}$) & $r_s$ & $1/C_q$ & $1/C_{\rm total}$\\
$5\times10^{12}$ & 3.881 & $-0.0279$ & 1.5855\\
$1\times10^{13}$ & 2.744 & $-0.0088$ & 1.6047\\
$2\times10^{13}$ & 1.940 & $+0.0047$ & 1.6182
\end{tabular}
\end{center}
The total stays positive. At the lowest density it is 1.7\% below the geometric value, so the effect sought is a small change on a large background.

\subsection*{(j) How the interaction in the real layer moves the zero}

\textit{Take $\ell=4.5$ nm for the WSe$_2$ sheet. How do its polarisability, the gates and the frequency dependence of hBN change the zero density?}

\textbf{Solution.} At the ideal zero $k_F=(2/\pi)/(0.650\ \text{nm})=0.98$ nm$^{-1}$. The largest wave number exchanged is $2k_F$, and there the sheet term in Eq.~\eqref{eq:vboth} is
\begin{equation}
\frac{\ell}{\kappa}\,2k_F=\frac{4.5\ \text{nm}}{4.914}\times1.96\ \text{nm}^{-1}=1.8 .
\end{equation}
The repulsion at that wave number is weaker than the bare one by a factor $2.8$, so the sheet cannot be treated as a small correction. Solving Eq.~\eqref{eq:general} with the sheet term alone gives a zero at $r_s=3.92$ and $n=4.90\times10^{12}$ cm$^{-2}$, lower than the ideal density by a factor $3.1$.

For the gates, $D=10\ \text{nm}\times\sqrt{6.9/3.5}=14$ nm and $k_FD\approx14$. Most exchanged wave numbers then have $\coth qD$ close to $1$. The gates alone move the zero from $1.526$ to $1.524\times10^{13}$ cm$^{-2}$. With sheet and gates together it lies at $4.89\times10^{12}$ cm$^{-2}$, or $r_s=3.93$, where the Fermi energy is 29 meV.

These values belong to a sheet of zero thickness, whose screening term grows linearly with $q$. That form requires $q$ times the layer thickness to be small, but for a thickness of about 0.65 nm the product at $2k_F$ is 0.7 even at this lower zero density. A dielectric slab of that thickness, with the holes in its middle plane, the same $\ell$ when free-standing and an out-of-plane permittivity between 5 and 7.5, has its zero at about 6.5 to $7.4\times10^{12}$ cm$^{-2}$. Spreading the holes across the slab weakens the repulsion again: for a $\cos^2$ profile as wide as the slab the zero lies between about 5 and $6\times10^{12}$ cm$^{-2}$. The thin sheet thus overstates the shift, by an amount that depends on the extent of the holes across the layer, though the zero still falls by a factor of two or more. Part (k) uses the thin-sheet zero.

This changes the reading of the table in part (i). Since $d\mu/dn$ rises with density for this interaction, it is positive at the two higher tabulated densities, which are about two and four times the new zero density. In Hartree--Fock the negative entry at $1\times10^{13}$ cm$^{-2}$ therefore does not survive the sheet polarisability. The margin can be small: the slab combined with the high-frequency permittivities below and the band shape of part (k) has its zero as high as about $9\times10^{12}$ cm$^{-2}$, and correlation is not included. The lowest tabulated density lies 2\% above the thin-sheet zero but below that of the slab, so the sign of $d\mu/dn$ there is not fixed.

The static permittivities of hBN include the response of its lattice, whose polar vibrations have energies of roughly 0.1 to 0.2 eV. A Fermi energy of 91 meV is not small beside these, so the lattice may follow the holes incompletely. With rough high-frequency values $4.9$ and $3.0$, $\kappa=3.83$. The ideal zero density scales as $1/\kappa^2$ at fixed mass and rises to $2.51\times10^{13}$ cm$^{-2}$, 64\% above the static result. That figure leaves out the sheet. With the thin sheet and the gates included, the same change of permittivities raises the zero only from 4.89 to $5.87\times10^{12}$ cm$^{-2}$, or 20\%, because the sheet's own part of the screening does not depend on the hBN.

\subsection*{(k) What else the model leaves out}

\textit{Size the effects of correlation, polarisation, temperature, band shape and gate field for this layer.}

\textbf{Solution.} \emph{Correlation.} For the bare repulsion, the correlation functional of part (f) raises the zero density to $1.82\times10^{13}$ cm$^{-2}$, by 19\%. It describes a gas with $1/r$ repulsion, so this shift cannot be carried over to the screened zero, where correlation remains unsized.

\emph{Polarisation.} At the ideal zero the fully polarised state, with all holes in one valley, is lower by 4.8 meV per hole. At the zero with sheet and gates it is lower by 2.4 meV per hole. Both are Hartree--Fock values. For the bare repulsion the preference does not survive correlation: with the functional of part (f) the polarised state at the ideal zero lies about 22 meV per hole above the unpolarised one. For the screened repulsion the question is not decided here.

\emph{Temperature.} Without interaction the two species hold $n=(k_BT/\pi)\ln(1+e^{\mu/k_BT})$ in effective units. Define $E_F=\pi n$, so that $e^{E_F/k_BT}=1+e^{\mu/k_BT}$. Then
\begin{equation}
\frac{dn}{d\mu}=\frac1\pi\,\frac{e^{\mu/k_BT}}{1+e^{\mu/k_BT}}
=\frac1\pi\left(1-e^{-E_F/k_BT}\right).
\end{equation}
At fixed density the kinetic part of $d\mu/dn$ grows by the factor $1/(1-e^{-E_F/k_BT})$. At 4 K this is $1.0000$ at both zeros. At 300 K it is $1.03$ at the ideal zero and $1.48$ at the screened one. Exchange also changes with temperature and is not included in these factors, so they do not fix where the zero lies at 300 K. The zero densities given here are zero-temperature results.

\emph{Band shape.} A massive-Dirac band with gap $\Delta$ has energy $\sqrt{\Delta^2/4+\Delta X}-\Delta/2$, where $X$ is the parabolic energy. Its slope with respect to $X$ is $(1+4X/\Delta)^{-1/2}$. For $\Delta=1.7$ eV and $X=91$ meV this is $0.91$, so the kinetic part of $d\mu/dn$ drops by 9\% at the ideal zero. The accompanying change in exchange is left out. The Fermi energy is $0.20$ of an assumed spin--orbit splitting of 0.45 eV, so the lower valence branch holds no holes at low temperature in this model.

\emph{Gate field.} Each gate supplies half the charge, so the field in the hBN is $en/(2\varepsilon_0\varepsilon_\perp)$. This is 3.9 MV/cm at the ideal zero and 1.3 MV/cm at the screened one. Breakdown fields of good hBN are roughly of order 10 MV/cm. For a barrier $\Phi$, measured from the tunnelling hole, and barrier mass $m_b$, a field $F$ leaves a triangle of width $\Phi/(eF)$. The exponent in the tunnelling probability is
\begin{equation}
\frac{2}{\hbar}\int_0^{\Phi/(eF)}\!\!\sqrt{2m_b(\Phi-eFz)}\,dz
=\frac{4\sqrt{2m_b}\,\Phi^{3/2}}{3\hbar eF}.
\end{equation}
With rough values $\Phi=1.0$ eV and $m_b=0.5\,m_e$ it is $12.2$ at the ideal zero and $38.2$ at the screened one. The probabilities per attempt are then very roughly $10^{-5}$ and $10^{-17}$, so leakage could be a concern at the higher density. This depends strongly on the assumed barrier: the exponent grows as $\Phi^{3/2}$, and a barrier of 2 eV would raise it at the ideal zero to about 35, making leakage far smaller.

\emph{The model beside a device.} The mass, permittivities, sheet length and insulator thickness are rough values for hBN-encapsulated WSe$_2$. For the unpolarised layer, the largest shift of the zero density computed here comes from replacing the bare $1/r$ repulsion: the sheet polarisability lowers that density by a factor of roughly two to three, depending on how the layer thickness is treated. Disorder, which can localise holes at low density, has not been sized. The value $r_s=\pi/\sqrt2$ is therefore a property of the ideal unpolarised Hartree--Fock gas, and neither density should be read as a prediction for a measured sign change. The numerical output lists the computed values, except those for the slab of finite thickness, for the sheet with high-frequency permittivities and for the polarised state with correlation.

\section*{Table of computed values}
\begin{verbatim}
Exchange-hole integral: 0.424409
Periodic-cell orbitals per spin: 1257
Periodic-cell / formula exchange: 1.00021
Madelung constant times cell side: -3.90026
HF zero, rs: 2.22144
HF zero, kf a*: 0.63662
HF polarisation crossing, rs: 2.01114
Zero with AMGB correlation, rs: 2.0339
Edge-slope growth per decade: 0.7321
Input hole mass: 0.40 m_e
Input hBN static in/out permittivity: 6.9, 3.5
Input hBN fast in/out permittivity: 4.9, 3.0
Input sheet polarisability length: 4.5 nm
Input thickness of each gate insulator: 10.0 nm
Input band gap: 1.70 eV
Input spin-orbit splitting: 0.45 eV
Input hole barrier: 1.0 eV, mass 0.5 m_e
Static kappa: 4.914
Effective Bohr radius: 0.6501 nm
Effective Hartree: 0.4507 eV
Ideal zero density: 1.526e+13 cm^-2
Fermi energy at ideal zero: 91.33 meV
Kinetic inverse C_q: 0.03735 cm^2/uF
Inverse geometric capacitance: 1.61344 cm^2/uF
n=5.0e+12 cm^-2: rs=3.881, 1/C_q=-0.02791, 1/C_total=1.58554 cm^2/uF
n=1.0e+13 cm^-2: rs=2.744, 1/C_q=-0.00879, 1/C_total=1.60465 cm^2/uF
n=2.0e+13 cm^-2: rs=1.940, 1/C_q=0.00472, 1/C_total=1.61817 cm^2/uF
HF zero with sheet: rs=3.9187, n=4.904e+12 cm^-2
HF zero with gates: rs=2.2227, n=1.524e+13 cm^-2
HF zero with sheet and gates: rs=3.9261, n=4.886e+12 cm^-2
Ideal density with AMGB: 1.821e+13 cm^-2
Ideal zero with fast kappa=3.834: 2.507e+13 cm^-2
Polarised minus unpolarised, ideal zero: -4.78 meV/hole
Polarised minus unpolarised, screened zero: -2.39 meV/hole
Fermi energy at screened zero: 29.24 meV
Kinetic thermal factor at 4 K, ideal/screened zero: 1.0000, 1.0000
Kinetic thermal factor at 300 K, ideal/screened zero: 1.0301, 1.4764
Dirac / parabolic kinetic slope, ideal zero: 0.9073
Fermi energy / spin-orbit splitting: 0.2030
Gate field at ideal zero: 3.945 MV/cm
WKB exponent at ideal zero: 12.24
Gate field at screened zero: 1.263 MV/cm
WKB exponent at screened zero: 38.24
\end{verbatim}
